Error-correcting distance of a redundant residue number system

A residue datapath stores a number as its remainders with respect to several moduli and processes each remainder in its own channel. Extra moduli turn this representation into an error-control code. The result derived here is: with k + r pairwise coprime moduli, and with legitimate numbers restricted to values below the product of the k smallest moduli, any two distinct legitimate numbers differ in at least r + 1 residues. Consequently up to r residue errors can be detected, or up to floor(r/2) residue errors can be corrected.

At each line marked "Predict", stop and write down your own answer before reading on.


1. Premises and conventions

Let n = k + r, where k ≥ 1 and r ≥ 0 are integers. The moduli are integers greater than 1, and every two of them are coprime: they have no common divisor greater than 1. Two equal moduli greater than 1 would share themselves as a divisor, so the moduli are distinct and can be numbered in increasing order:

m₁ < m₂ < … < mₙ.

For an integer X, the symbol "X mod m" means the remainder in the range 0 to m − 1. Two integers have the same remainder modulo m if and only if m divides their difference. The notation a ≡ b (mod m) says the same thing.

Define the legitimate range by

M = m₁ m₂ … mₖ,   0 ≤ X < M.

The codeword of a legitimate number X is the list of all n residues:

c(X) = (X mod m₁, X mod m₂, …, X mod mₙ).

A word is any list of n integers whose i-th entry lies between 0 and mᵢ − 1. A residue error replaces one entry by a different permitted entry. It counts as one error however many bits of that entry change.

The distance d(u, v) between two words is the number of positions in which they differ. Turning u into v therefore takes d(u, v) residue errors.

Predict: two legitimate numbers X and Y agree in position i. What does this say about X − Y?

Answer: mᵢ divides X − Y. Every agreement is a divisibility condition. The next task is to combine several such conditions into one.


2. Combining the divisibility conditions

Start with two coprime integers a and b, both of which divide an integer D. Bézout's identity supplies integers u and v with

u a + v b = 1.

Multiply by D:

D = u a D + v b D.

Predict: why is each term on the right divisible by the product ab?

Answer: in the first term, D contains the factor b, so aD contains ab. In the second term, D contains the factor a, so bD contains ab. Their sum D is therefore divisible by ab.

To extend this to more moduli, we need to know that a product of moduli is coprime to a further modulus. Let a₁, …, aₛ each be coprime to b. For each i there are integers uᵢ and vᵢ with

uᵢ aᵢ + vᵢ b = 1.

Multiply these s equations together. On the left, one term of the expansion contains no factor b, namely (u₁ … uₛ)(a₁ … aₛ). Every other term contains b. Hence, for some integers U and V,

U (a₁ … aₛ) + V b = 1.

A common divisor of a₁ … aₛ and b would divide the left side and so would divide 1. The product is thus coprime to b.

Now add the moduli one at a time. If the product of the moduli already treated divides D, and the next modulus also divides D, the two-factor result shows that the enlarged product divides D. This proves the following lemma.

Lemma. If each of several pairwise coprime moduli divides D, their product divides D.


3. How many residues can agree?

Take two distinct legitimate numbers X and Y, and set D = X − Y. Both numbers lie in the range 0 to M − 1, so

0 < |D| ≤ M − 1 < M.

Suppose, for contradiction, that X and Y agree in at least k positions. Choose k of these positions and call the product of their moduli P. By the lemma, P divides D.

Predict: how does P compare with M, and why does the definition of M use the k smallest moduli?

Answer: arrange the k chosen moduli in increasing order. The first is at least m₁, the second is at least m₂, and so on up to the k-th, which is at least mₖ. Multiplying these inequalities between positive numbers gives

P ≥ m₁ m₂ … mₖ = M.

A nonzero integer divisible by P has absolute value at least P. Therefore

|D| ≥ P ≥ M,

which contradicts |D| < M. Two distinct legitimate numbers consequently agree in at most k − 1 positions.

Predict: there are k + r positions altogether. In how many must the two codewords differ?

Answer: subtract the largest possible number of agreements from the number of positions:

d(c(X), c(Y)) ≥ (k + r) − (k − 1) = r + 1.

This is the distance bound. It also shows that distinct legitimate numbers have distinct codewords, because r + 1 ≥ 1.


4. The bound is attained

A lower bound leaves open whether the smallest distance might be larger than r + 1. To settle this, look for two legitimate numbers that agree as often as section 3 permits.

Predict: which legitimate number agrees with 0 in the first k − 1 positions?

Answer: take the product of the first k − 1 moduli,

G = m₁ m₂ … mₖ₋₁,

with G = 1 when k = 1. Since M = G mₖ and mₖ > 1, we have 0 < G < M, so G is legitimate. It is divisible by each of the first k − 1 moduli, and its residues there are 0.

Thus c(G) and c(0) agree in at least k − 1 positions. Section 3 says that they agree in at most k − 1. They therefore differ in precisely r + 1 positions, and the minimum distance of the code is

d_min = r + 1.

The same idea explains the limit on the range. Suppose numbers up to and including M were admitted. Then 0 and M would both be admitted, and they agree in the first k positions. Their distance would be at most r. The product of the k smallest moduli is therefore the largest range length, counted from 0, that guarantees distance r + 1.


5. From distance to detection

The detector receives a word w and raises an alarm if w is not the codeword of any legitimate number. An error pattern escapes detection when it turns one codeword into another.

Predict: starting from c(X), can r errors or fewer produce a different codeword?

Answer: no. If e positions have been changed, where 1 ≤ e ≤ r, then

1 ≤ d(c(X), w) = e ≤ r.

The word w is not c(X), because the distance is nonzero. It is not the codeword of another legitimate number, because that would require a distance of at least r + 1. Every pattern of 1 to r residue errors is detected.

This number cannot be raised to r + 1 for all patterns. Changing the r + 1 positions in which c(0) and c(G) differ turns the first into the second, and the detector receives a valid codeword.


6. From distance to correction

Correction asks for more than an alarm. The decoder must recover X from w without being told which positions are wrong. We say that t errors are correctable if one decoding rule returns X for every legitimate X and for every word at distance at most t from c(X).

The proof needs the triangle inequality. Let u, w and v be three words. At a position where u and v differ, w cannot equal both of them. That position therefore contributes to d(u, w), to d(w, v), or to both. Counting all such positions gives

d(u, v) ≤ d(u, w) + d(w, v).

Predict: suppose a received word lies within distance t of two different codewords. What does the triangle inequality say about t?

Answer: for distinct legitimate numbers X and Y,

r + 1 ≤ d(c(X), c(Y)) ≤ d(c(X), w) + d(w, c(Y)) ≤ 2t.

This is impossible whenever 2t ≤ r. The largest integer satisfying 2t ≤ r is

t = floor(r/2).

With this t, each received word lies within distance t of at most one codeword. The decoding rule is to return the legitimate number belonging to that codeword. If at most t errors occurred, c(X) itself lies within distance t, so the rule returns X.

Could a cleverer decoder correct t + 1 errors? Test the idea on c(0) and c(G), which differ in r + 1 positions. Form a word w by starting from c(0) and replacing t + 1 of those positions by the entries of c(G). This is possible because t + 1 ≤ r + 1. Then

d(c(0), w) = t + 1,
d(c(G), w) = (r + 1) − (t + 1) = r − t.

Predict: is r − t small enough for w to have come from c(G) by at most t + 1 errors?

Answer: yes. If r is even, r = 2t and r − t = t. If r is odd, r = 2t + 1 and r − t = t + 1. In both cases w can result from 0 or from G by at most t + 1 errors. A decoder sees the same w and must give the same answer, so it is wrong in one of the two cases. The correction limit floor(r/2) is therefore sharp.


7. Why the result says "or"

The two guarantees describe two uses of the same distance. A decoder that corrects errors moves some invalid words to a nearby codeword, and those words no longer raise an alarm.

Let the decoder correct up to t errors and raise an alarm if no codeword lies within distance t. We also want it to raise an alarm for every pattern of e errors with t < e ≤ s.

Predict: what condition on s and t prevents a wrong correction?

Answer: a wrong correction needs another codeword c(Y) with d(w, c(Y)) ≤ t. The triangle inequality would then give

r + 1 ≤ e + t ≤ s + t.

The condition s + t ≤ r rules this out. The correct codeword is at distance e > t, so it does not suppress the alarm either. Setting t = 0 gives detection of up to r errors. Setting s = t gives correction of up to floor(r/2) errors.

A different situation arises if the positions of the faulty channels are known. Ignore up to r such channels. At least k trustworthy residues remain, and section 3 shows that two distinct legitimate numbers cannot agree in all of them. The remaining residues therefore identify X. Knowing the location allows r faulty residues to be repaired, while unknown locations limit the guarantee to floor(r/2).


8. What this means for an arithmetic circuit

Let A and B be legitimate inputs. Replacing A by A mod m changes it by a multiple of m, and the same holds for B. Sums and products consequently satisfy

(A + B) mod m = ((A mod m) + (B mod m)) mod m,
(A B) mod m = ((A mod m)(B mod m)) mod m.

Channel i can compute its output residue from its own input residues. Assume that the channels share no logic and that the true result is below M. A fault inside one channel then changes at most one residue of the output codeword.

Predict: a carry fault flips several output bits of one channel, and the resulting entry is still in its permitted range. How many errors does the code count?

Answer: one. The distance counts channels, not bits. With r = 1 the fault is detected whenever it alters the output residue.

The condition on the true result matters. If A + B or AB reaches M or more, the fault-free output lies outside the legitimate range, and the distance guarantee does not cover it.


9. Numerical illustration: three moduli and one redundant modulus

Use m₁ = 255, m₂ = 256, m₃ = 257 and the redundant modulus m₄ = 259. Here k = 3 and r = 1.

First check coprimality. A common divisor of two moduli divides their difference. Write q = m₂, so that the moduli are q − 1, q, q + 1 and q + 3. The neighbours q − 1, q and q, q + 1 differ by 1 and are coprime. The three moduli other than q are odd, and their mutual differences are 2, 2 and 4, so they share no divisor greater than 1. The last pair, q and q + 3, differs by 3. Since q = 2⁸ is not divisible by 3, this pair is coprime too.

The legitimate range has length

M = m₁ m₂ m₃ = 1.68 × 10⁷.

The minimum distance is r + 1 = 2. One residue error is detectable, and floor(1/2) = 0 errors are correctable at an unknown position.

Take the legitimate number X = 1234567. Its codeword is

c(X) = (112, 135, 196, 173).

Let a fault in the third channel change its entry to 198. The received word is

w = (112, 135, 198, 173).

A checker can rebuild a number Y from the first three entries and compare Y mod m₄ with the fourth. To rebuild Y, we need three weights. Each must leave remainder 1 in its own channel and 0 in the other two:

W₁ = (q/2) q (q + 1),
W₂ = (q − 1)(q − 1)(q + 1),
W₃ = (q/2 + 1)(q − 1) q.

The zeros follow from the visible factors. For the ones, reduce each weight in its own channel:

modulo q − 1, q ≡ 1, so q(q + 1) ≡ 2 and W₁ ≡ 2(q/2) = q ≡ 1;
modulo q, W₂ ≡ (−1)(−1)(1) = 1;
modulo q + 1, q ≡ −1, so (q − 1)q ≡ 2 and W₃ ≡ 2(q/2 + 1) = q + 2 ≡ 1.

With w₁, w₂, w₃ denoting the first three received entries, the rebuilt number is

Y = (W₁ w₁ + W₂ w₂ + W₃ w₃) mod M.

It has the required three residues because M is divisible by m₁, m₂ and m₃. By section 3, no other legitimate number has the same three residues. The word w is therefore a codeword if and only if Y mod m₄ equals its fourth entry.

Predict: the first two entries are unchanged. What must divide Y − X?

Answer: m₁ m₂ = 65280. The calculation gives

Y = 1.30 × 10⁶ = X + m₁ m₂.

This agrees with the third entry: modulo m₃, m₁ m₂ ≡ (−2)(−1) = 2, and the fault raised that entry by 2.

Now perform the check in the redundant channel:

Y mod m₄ = 185, whereas the received fourth entry is 173.

The mismatch detects the error. Its size can be checked by hand, since modulo m₄ we have m₁ m₂ ≡ (−4)(−3) = 12.

Predict: may the checker now replace the answer by Y, or by X?

Answer: the received word does not decide between them. The codeword of the second candidate is

c(Y) = (112, 135, 198, 185).

The word w differs from c(X) in the third entry alone and from c(Y) in the fourth entry alone. Both X and Y are legitimate, and each explains w by one residue error. The error is detected but cannot be corrected without its location. If a separate test identifies the third channel as faulty, the other three entries select X = 1234567.